\section*{Onset of the Tunnelling Instanton for Interstitial Hydrogen: Leading Order and Corrections}

\section{Result}

A particle crosses a smooth barrier whose top has an imaginary-mode magnitude $\tilde\nu$, so that $\omega_b=2\pi c\tilde\nu$. A periodic imaginary-time orbit, the instanton, branches off the barrier top at
\begin{equation}
T_c=\frac{\hbar\omega_b}{2\pi k_B}=\frac{hc\tilde\nu}{2\pi k_B}.
\label{eq:Tc}
\end{equation}
For $\tilde\nu=1000\ \mathrm{cm^{-1}}$, $hc\tilde\nu/k_B=1438.8$ K and $T_c=1438.8/2\pi=229$ K.

This temperature marks where the orbit leaves the barrier top, not the onset of deep tunnelling. Just below $T_c$ the orbit energy is
\begin{equation}
\frac{E_*}{\hbar\omega_b}=\frac{V_0}{\hbar\omega_b}-\frac{1}{2K}\left(\frac{T_c}{T}-1\right)+\dots,\qquad K>0,
\label{eq:first}
\end{equation}
where $V_0$ is the barrier height and $K$ measures how the barrier softens away from its top. The orbit starts at the top and sinks as $T$ falls. $T_c$ is the onset of the instanton only if the orbit period keeps growing with depth below the top, as it does for the two barrier shapes used below; $K>0$ ensures this only near the top. The assumptions are one coordinate, a frozen lattice, no friction and thermally populated reactants.

\section{Small orbits and their first correction}

From here on, energy is measured in $\hbar\omega_b$, time in $1/\omega_b$ and length in $\sqrt{\hbar/m\omega_b}$, so $\hbar=m=\omega_b=1$. Write $v$ for the barrier height and $t=T/T_c$. By (\ref{eq:Tc}), the inverse temperature is $\beta=2\pi/t$.

The operator $e^{-\beta H}$ is evolution through an imaginary time $\beta$. Its trace is a sum over closed paths of period $\beta$ with weight $e^{-S}$, $S=\int_0^\beta(\tfrac12\dot x^2+V)\,d\tau$. Making $S$ stationary gives $\ddot x=V'(x)$, which is Newton's equation in the inverted potential $-V$. The barrier top is then a minimum, about which a particle can oscillate.

Expand about the top:
\begin{equation}
V=v-\tfrac12x^2+\tfrac b3x^3+\tfrac g4x^4,\qquad \ddot x=-x+bx^2+gx^3 .
\end{equation}
To leading order the period is $2\pi$. Setting it equal to $\beta$ gives $t=1$, which is (\ref{eq:Tc}).

For the first correction let $s=\Omega\tau$, $\Omega=1+\Omega_2A^2$ and $x=A\cos s+A^2x_2+A^3x_3$. A term linear in $A$ in $\Omega$ would drive $x_2$ at resonance, so it is absent. With primes for $d/ds$, order $A^2$ gives
\begin{equation}
x_2''+x_2=b\cos^2s=\tfrac b2(1+\cos2s)
\;\Rightarrow\; x_2=\tfrac b2-\tfrac b6\cos 2s .
\end{equation}
At order $A^3$,
\begin{align}
x_3''+x_3&=2\Omega_2\cos s+2b\,x_2\cos s+g\cos^3s\nonumber\\
&=\Big(2\Omega_2+b^2-\tfrac{b^2}{6}+\tfrac{3g}{4}\Big)\cos s+(\cos3s\ \text{terms}).
\end{align}
Here $\cos s\cos2s=\frac12(\cos s+\cos3s)$ was used. A periodic $x_3$ requires the bracket to vanish, so $\Omega_2=-K$ and
\begin{equation}
\text{period}=2\pi(1+KA^2+\dots),\qquad K=\tfrac{3g}{8}+\tfrac{5b^2}{12}.
\label{eq:K}
\end{equation}
Equating this to $\beta=2\pi/t$ gives $KA^2=1/t-1$. The conserved energy $E=V-\frac12\dot x^2$ is $v-A^2/2$ to this order, which gives (\ref{eq:first}).

If $K>0$, small orbits exist only below $T_c$. If $K<0$, the barrier steepens and they exist above it. For $V=v-x^2/2-0.1x^4$, that is $g=-0.4$ and $K=-0.15$, an orbit 0.1 below the top has $A^2\approx0.2$ and a predicted period of $0.97\times2\pi$; direct quadrature gives $0.972\times2\pi$. This orbit does not carry the rate. Write the action as $\beta E+W(E)$, with $dW/dE$ equal to minus the period. When the period grows with $E$, the orbit is a maximum of the action over $E$: here it lies 0.008 above the action of the path resting at the top, and it has two unstable modes instead of one. A barrier that steepens and then flattens out again can also have a deeper orbit with one unstable mode above $T_c$, even when $K>0$. The $\mathrm{sech}^2$ barrier of the example below, multiplied by $1/[1+(x/1.5)^8]$, keeps its $K$, yet at $t=1.1$ it has such an orbit at $E=0.085v$, with action 2.5 below that of the resting path. Equation (\ref{eq:Tc}) is then no upper limit for instantons.

\section{Fluctuations and the parabolic rate}

The path resting at the top is stationary at every temperature. For a small periodic deviation $\eta$ its action changes by $\frac12\int(\dot\eta^2-\eta^2)d\tau$. The Fourier modes have eigenvalues $\nu_n^2-1$, with $\nu_n=2\pi n/\beta=nt$. The $n=0$ mode is negative because the path sits on a barrier. The pair $n=\pm1$ has eigenvalue $t^2-1$ and turns negative at $T_c$, where the resting path gives way to the orbit. With the path cut into 128 beads, diagonalization puts this zero at 229.01 K.

To see what happens to the rate, let $P(E)$ be the transmission probability. The thermal flux is proportional to $\int P e^{-\beta E}dE$. Classically $P$ is a step at $v$, and the integral is $e^{-\beta v}/\beta$. The quantum enhancement is therefore
\begin{equation}
\Gamma=\beta\int P(E)\,e^{-\beta(E-v)}\,dE .
\label{eq:Gamma}
\end{equation}
For a parabola $P=1/(1+e^{-2\pi\delta})$ with $\delta=E-v$, as the next section shows. Substituting $y=e^{-2\pi\delta}$,
\begin{equation}
\Gamma_{\rm par}=\frac{\beta}{2\pi}\int_0^\infty\frac{y^{\beta/2\pi-1}}{1+y}\,dy
=\frac{\beta/2}{\sin(\beta/2)}=\frac{\pi/t}{\sin(\pi/t)},\qquad t>1 .
\label{eq:par}
\end{equation}
By Euler's product for the sine this equals $\prod_{n\ge1}\nu_n^2/(\nu_n^2-1)$, so its divergence at $t=1$ comes from the vanishing $n=1$ eigenvalue. The divergence belongs to a parabola that extends downwards without limit, not to a real barrier.

The integrand also shows where the crossings occur. The derivative of its logarithm is $-\beta+2\pi(1-P)$, which vanishes at $P=1-1/t$. Solving for the energy,
\begin{equation}
\delta_{\rm peak}=\frac1{2\pi}\ln\frac{P}{1-P}=\frac{1}{2\pi}\ln(t-1).
\end{equation}
For the parabola, the most probable crossing energy passes below the top at $t=2$, here 458 K; a finite barrier height shifts this temperature, to 488 K for the $\mathrm{sech}^2$ barrier of the example below. Tunnelling is thus substantial well before the instanton appears.

\section{A barrier of finite height}

Take $V=v\,\mathrm{sech}^2(x/a)$. Unit curvature at the top requires $2v/a^2=1$, so $a^2=2v$. With $z=x/a$ and $\kappa=a\sqrt{2E}=2\sqrt{vE}$, the Schr\"odinger equation is
\begin{equation}
\psi_{zz}+\big(\kappa^2-4v^2\,\mathrm{sech}^2z\big)\psi=0 .
\end{equation}
Let $y=(1-\tanh z)/2$, so that $\mathrm{sech}^2z=4y(1-y)$ and $d/dz=-2y(1-y)\,d/dy$. Put $\psi=[y(1-y)]^{\mu}F(y)$ with $\mu=-i\kappa/2$. Carrying out both derivatives and dividing by $4y(1-y)$ leaves
\begin{equation}
y(1-y)F''+(1+2\mu)(1-2y)F'-(4\mu^2+2\mu+4v^2)F=0 .
\end{equation}
This is the hypergeometric equation with third parameter $1-i\kappa$ and first two parameters $p_\pm$. Their sum is $1-2i\kappa$ and their product is the last bracket, so
\begin{equation}
p_\pm=\tfrac12-i\kappa\pm i\sigma,\qquad \sigma=\tfrac12\sqrt{16v^2-1}\quad(v>\tfrac14).
\end{equation}
The solution with $F(0)=1$ is the outgoing wave $e^{i\kappa z}$ on the right, since $y\approx e^{-2z}$ there. On the left $1-y\approx e^{2z}$, and the standard connection formula from $y=0$ to $y=1$ gives the coefficient of the incident wave $e^{i\kappa z}$ as $\Gamma_E(1-i\kappa)\Gamma_E(-i\kappa)/[\Gamma_E(p_+)\Gamma_E(p_-)]$, where $\Gamma_E$ is Euler's gamma function. The inverse square modulus is $P$. With
$|\Gamma_E(1-i\kappa)\Gamma_E(-i\kappa)|^2=\pi^2/\sinh^2\pi\kappa$ and $|\Gamma_E(\frac12+iq)|^2=\pi/\cosh\pi q$,
\begin{equation}
P=\frac{\sinh^2\pi\kappa}{\cosh\pi(\sigma+\kappa)\cosh\pi(\sigma-\kappa)}
\simeq\frac1{1+e^{2\pi(\sigma-\kappa)}} .
\label{eq:P}
\end{equation}
The last form drops terms exponentially small when $\pi\kappa$ and $\pi\sigma$ are large. For a high barrier,
\begin{equation}
2\pi\sigma=4\pi v\sqrt{1-\tfrac1{16v^2}}=4\pi v-\frac{\pi}{8v}+\dots
\label{eq:sigma}
\end{equation}
Holding $\delta$ fixed as $v\to\infty$, $2\pi(\sigma-\kappa)\to4\pi v-4\pi\sqrt{v(v+\delta)}\to-2\pi\delta$. This is the parabolic transmission used above.

\subsection{Below the crossover}

Deep below the top, $P\simeq e^{-2\pi(\sigma-\kappa)}$. Insert this and (\ref{eq:sigma}) in (\ref{eq:Gamma}), and set $E=s^2$. The $s$-dependent exponent is
\begin{equation}
-\beta s^2+4\pi\sqrt v\,s=-\beta(s-s_0)^2+\beta s_0^2,\qquad s_0=\frac{2\pi\sqrt v}{\beta}=t\sqrt v .
\end{equation}
The flux is thus centred on $E_*=vt^2$. This is the instanton energy: with $w=\sinh z$, the orbit period is
\begin{equation}
2\int\frac{dx}{\sqrt{2(V-E)}}=\sqrt2\,a\int\frac{dw}{\sqrt{v-E-Ew^2}}
=\frac{\sqrt2\,\pi a}{\sqrt E}=2\pi\sqrt{\frac vE},
\end{equation}
which equals $2\pi/t$ at $E=vt^2$. The period exceeds $2\pi$ for every $E<v$, so this barrier has no instanton above $T_c$.

Since $dE=2s\,ds$, the Gaussian integral is $2s_0\sqrt{\pi/\beta}$, up to exponentially small end corrections. The constant exponents add to $2\pi v/t-4\pi v+2\pi vt=2\pi v(1-t)^2/t$. Hence
\begin{equation}
\Gamma\simeq2\pi\sqrt{2vt}\;\exp\!\Big[\frac{2\pi v(1-t)^2}{t}\Big]\Big(1+\frac{\pi}{8v}+\dots\Big).
\label{eq:deep}
\end{equation}
The bracket is the first correction in inverse barrier height, and it comes from (\ref{eq:sigma}). The formula needs the Gaussian to lie below the top: its width in $s$, $\sqrt{t/4\pi}$, must be small against $\sqrt v(1-t)$. It must also lie well above $s=0$.

\subsection{At the crossover}

At $t=1$ the Gaussian is centred on the top and half of it is cut off. With $r=\sqrt v-s$, the part below the top gives
\begin{equation}
2\pi e^{\pi/8v}\int_0^\infty2(\sqrt v-r)e^{-2\pi r^2}dr
=\big(\pi\sqrt{2v}-1\big)e^{\pi/8v}.
\label{eq:at}
\end{equation}
Two pieces are missing. Replacing $1/(1+e^{-2\pi\delta})$ by $e^{2\pi\delta}$ below the top overcounts by $\ln2$, and the flux above the top supplies $\ln2$. They cancel to leading order and leave a remainder of order $1/v$. The enhancement at $T_c$ is therefore finite and grows as $\sqrt v$.

Near the top the flux density below it behaves as $e^{(2\pi-\beta)\delta-\pi\delta^2/2v}$. The parabola keeps the first term, and the finite barrier adds the second. They compete when $2\pi|1/t-1|\sqrt{v/\pi}\sim1$, so the crossover is smeared over roughly $\Delta T\sim T_c/(2\sqrt{\pi v})$ on either side.

\section{A proton hop in gallium oxide}

Consider interstitial hydrogen, treated as a proton, hopping between oxygen sites in Ga$_2$O$_3$ after hydrogen implantation. The static barrier is set to 0.4 eV, a rough typical value, and the mode to $1000\ \mathrm{cm^{-1}}$. Then $\hbar\omega_b=124.0$ meV and $v=0.4/0.1240=3.226$. The width is $a=0.0465$ nm; a cosine barrier with the same height and curvature would have sites 0.146 nm apart, a plausible hop length. The classical hop rate is $(\omega_b/2\pi)e^{-V_0/k_BT}$, with the well frequency taken equal to $\omega_b$.

\begin{center}
\begin{tabular}{rcccc}
$T$ (K) & rate (s$^{-1}$) & $\Gamma_{\rm par}$ & $\Gamma$, sech$^2$ & below top\\
600 & $1.3\times10^{10}$ & 1.29 & 1.31 & 36\%\\
300 & $5.7\times10^{6}$ & 3.54 & 2.99 & 75\%\\
240 & $1.2\times10^{5}$ & 20.9 & 6.24 & 88\%\\
229 & $4.7\times10^{4}$ & -- & 7.80 & 91\%\\
114.5 & $7.4\times10^{-5}$ & -- & $3.2\times10^{5}$ & 100\%
\end{tabular}
\end{center}

The rate column is classical, $\Gamma$ comes from the full transmission (\ref{eq:P}), and the last column is the share of flux with $E<V_0$. At room temperature three quarters of the model flux already passes below the top. Nothing jumps at 229 K, where the most probable energy is 0.348 eV, still close to the top. At half that temperature it is 0.100 eV, as $V_0t^2=0.4/4$ requires. The smearing estimate gives $229/(2\sqrt{3.226\pi})\approx36$ K, which explains why the parabola is already three times too large at 240 K.

At $T_c$, (\ref{eq:at}) gives $(7.98-1)\times1.13=7.9$, against 7.80 from the full integral. At $T_c/2$ the leading part of (\ref{eq:deep}) is $2.85\times10^5$. The correction $\pi/8v=0.12$ raises it to $3.2\times10^5$, in agreement with the table.

The depth below $T_c$ depends on the barrier's shape. For $\mathrm{sech}^2$, $V=v-x^2/2+x^4/6v+\dots$, so $g=2/3v$ and $K=1/4v$. For the cosine barrier $\frac v2[1+\cos(x\sqrt{2/v})]$ the quartic term is $x^4/12v$, so $K=1/8v$. By (\ref{eq:first}) the cosine orbit initially sinks twice as fast. At $T_c/2$ its energy is 0.012 eV, against 0.100 eV for $\mathrm{sech}^2$. Both share the same $T_c$.

\section{What the estimate leaves out}

\paragraph{Zero-point energy in the well.} A harmonic well has partition function $1/[2\sinh(\beta/2)]$ instead of the classical $1/\beta$. This multiplies the rate by $2\sinh(\beta/2)/\beta$, which is 2.3 at 300 K and 3.7 at $T_c$, and is not included in the table. A well that softens away from its bottom, like that of the cosine, has a somewhat smaller factor. The flat reactant region of $\mathrm{sech}^2$ also offers energies below the well's zero-point level of 62 meV. The orbit energy falls to that level at 90 K for $\mathrm{sech}^2$ and at 152 K for the cosine. Around and below such temperatures much of the flux would come from energies that a site does not have, so the continuum of reactant energies is no fair picture of it. At 114.5 K this limit is already passed for the cosine, the shape that has actual sites, so that row of the table illustrates the asymptotics and does not predict a hop rate.

\paragraph{Transverse O--H vibration.} If the path leaves the site by bending the O--H bond, the bond's stretch is transverse to it. In a direct transfer along the bond the stretch is itself the motion along the path, and this paragraph does not apply. For the first case, suppose the stretch wavenumber drops from a rough 3300 to a rough 2000 $\mathrm{cm^{-1}}$ at the saddle. The zero-point energy changes by half the difference, $-81$ meV, and the barrier becomes 0.319 eV. If this change follows the barrier profile, the curvature scales with the height and the crossover moves to $229\sqrt{0.319/0.4}\approx205$ K. The Boltzmann factor at 229 K rises 59-fold, while the $\mathrm{sech}^2$ tunnelling factor falls from 7.8 to 4.7 on the lower barrier, so the rate rises about 36-fold. This is of the same order as tunnelling and the well factor together, $7.8\times3.7\approx29$. The separation into fast and slow modes is marginal here, since 2000 is only twice 1000, so these figures are sizes and not predictions. If the 0.4 eV already contained this zero-point energy, the 59-fold factor must not be applied again.

\paragraph{Friction.} Couple $x$ linearly to lattice oscillators of frequency $\omega_j$ and unit mass, with $c_j^2=(2\gamma/\pi)\omega_j^2\Delta\omega$ and the static shift of the barrier compensated. Eliminating them adds to the eigenvalue at $\nu_n>0$ the term
\begin{equation}
\sum_j\frac{c_j^2}{\omega_j^2}\frac{\nu_n^2}{\nu_n^2+\omega_j^2}
\to\frac{2\gamma}{\pi}\int_0^\infty\frac{\nu_n^2\,d\omega}{\nu_n^2+\omega^2}=\gamma\nu_n .
\end{equation}
The $n=1$ eigenvalue vanishes when $\nu_1^2+\gamma\nu_1-1=0$, so $T_c$ is multiplied by $\sqrt{1+\gamma^2/4}-\gamma/2$. A trial value $\gamma=0.2\,\omega_b$ gives 207 K.

\paragraph{Isotope.} With the barrier held fixed, $\omega_b\propto m^{-1/2}$, and deuterium has its crossover at 162 K.

\paragraph{The real material.} Ga$_2$O$_3$ in its monoclinic form has inequivalent oxygen sites, so different hops have different heights and modes; $T_c$ scales linearly with each mode's wavenumber. The frozen, one-dimensional path is the assumption most clearly broken. The assumed transverse zero-point change and the trial friction each lower the onset by 20--25 K, while lattice relaxation and paths that cut the corner of a curved valley are not sized. After implantation, hydrogen may also be held at damage and impurities, and its long-range motion then depends on release from these traps as well as on the free hop. At an anneal temperature of 600 K the model's barrier enhancement is 1.3, or 1.6 with the well factor, smaller than the effect of an uncertain barrier height: an error of 0.05 eV changes the rate there by a factor of about 2.6. The assumed transverse zero-point change is not small even there, since its Boltzmann factor at 600 K is 4.8.

\section*{Numbers as computed}
\begin{verbatim}
imaginary-mode magnitude: 1000 1/cm
angular frequency omega_b: 1.8837e+14 rad/s
hbar*omega_b: 123.98 meV
hbar*omega_b/k_B: 1438.8 K
crossover temperature T_c: 228.99 K
T_c from 128-bead fluctuation matrix: 229.01 K
small-orbit period 2*pi/omega_b: 33.36 fs
2*T_c (parabola: peak energy at top): 458.0 K
steepening barrier: orbit period/(2*pi/omega_b): 0.972
static barrier V0 (rough): 0.40 eV
V0/(hbar*omega_b): 3.226
V0/(k_B*T_c): 20.27
sech^2 width a: 0.0465 nm
cosine-barrier site spacing: 0.146 nm
attempt frequency omega_b/(2*pi): 2.998e+13 1/s
T = 600.0 K: classical hop rate 1.309e+10 1/s
  factor: parabola 1.287, exact sech^2 1.308
  peak energy 0.407 eV, flux below top 36.4 %
  well zero-point factor (not in above): 1.257
T = 300.0 K: classical hop rate 5.716e+06 1/s
  factor: parabola 3.542, exact sech^2 2.994
  peak energy 0.377 eV, flux below top 75.0 %
  well zero-point factor (not in above): 2.275
T = 240.0 K: classical hop rate 1.195e+05 1/s
  factor: parabola 20.867, exact sech^2 6.242
  peak energy 0.356 eV, flux below top 88.5 %
  well zero-point factor (not in above): 3.334
T = 229.0 K: classical hop rate 4.713e+04 1/s
  factor: parabola not defined, exact sech^2 7.795
  peak energy 0.348 eV, flux below top 90.8 %
  well zero-point factor (not in above): 3.676
T = 114.5 K: classical hop rate 7.408e-05 1/s
  factor: parabola not defined, exact sech^2 3.215e+05
  peak energy 0.100 eV, flux below top 100.0 %
  well zero-point factor (not in above): 42.61
T_c/2: sech^2 instanton factor: 2.846e+05
T_c/2: sech^2 orbit energy: 0.100 eV
T_c/2: cosine orbit energy: 0.0124 eV
well zero-point energy: 62.0 meV
orbit energy = zero point, sech^2: 90.1 K
orbit energy = zero point, cosine: 151.5 K
deuterium crossover: 162.0 K
trial friction gamma/omega_b: 0.20
crossover with this friction: 207.2 K
O-H mode, well and saddle (rough): 3300, 2000 1/cm
transverse zero-point change: -80.6 meV
barrier with this change: 0.319 eV
crossover with this change: 204.6 K
its Boltzmann rate factor at T_c: 59.4
\end{verbatim}
